# Cupric-ion profile in a blind via with sidewall deposition: a numerical check

```python
"""
Result under test: steady diffusion of cupric ions into a blind cylindrical via
with wall deposition flux k*c and no deposition on the floor gives
    c(z) = c0*cosh((L-z)/lam)/cosh(L/lam),   lam = sqrt(a*D/(2*k)).
a radius, L depth, z distance from the mouth, D diffusivity, k rate constant
(m/s), c0 concentration at the mouth, Bi = k*a/D, phi = L/lam.
The reference is a two-dimensional (r, z) finite-volume solution that makes no
assumption of uniform concentration across the via.
"""
import numpy as np
from scipy import constants, sparse
from scipy.integrate import solve_bvp
from scipy.optimize import brentq
from scipy.sparse.linalg import spsolve, eigsh
from scipy.special import j0, j1

F = constants.physical_constants["Faraday constant"][0]
R = constants.R


def chain(links, left, right):
    """Conductance matrix of a row of cells with sinks at its two ends."""
    links = np.asarray(links, dtype=float)
    diagonal = np.r_[left, links] + np.r_[links, right]
    return sparse.diags([-links, diagonal, -links], [-1, 0, 1], format="csc")


def via_2d(depth, bi_wall, bi_floor=0.0, nr=12, nz=400):
    """Axisymmetric solution; lengths in a, concentration in c0, rates in D/a^2."""
    dr, dz = 1.0 / nr, depth / nz
    faces = np.arange(nr + 1) * dr
    ring = faces[1:]**2 - faces[:-1]**2            # ring areas divided by pi
    wall = 2 * bi_wall / (1 + bi_wall * dr / 2)    # includes half-cell resistance
    floor = bi_floor / (1 + bi_floor * dz / 2)
    radial = chain(2 * faces[1:-1] / dr, 0.0, wall)
    axial = chain(np.full(nz - 1, 1 / dz), 2 / dz, floor)
    matrix = (sparse.kron(sparse.diags(ring), axial)
              + sparse.kron(radial, dz * sparse.identity(nz))).tocsc()
    mouth = np.zeros(nz)
    mouth[0] = 2 / dz
    conc = spsolve(matrix, np.kron(ring, mouth)).reshape(nr, nz)
    z = (np.arange(nz) + 0.5) * dz
    mean = ring @ conc
    at_wall = conc[-1] / (1 + bi_wall * dr / 2)
    uptake = np.sum(wall * dz * conc[-1])          # unit: pi*a*D*c0
    volume = sparse.diags(np.kron(ring, np.full(nz, dz))).tocsc()
    return z, mean, at_wall, uptake, matrix, volume


def profile(z, depth, lam, beta=0.0):
    """Derived profile; beta = k_floor*lam/D, zero for an inert floor."""
    s, p = (depth - z) / lam, depth / lam
    return ((np.cosh(s) + beta * np.sinh(s))
            / (np.cosh(p) + beta * np.sinh(p)))


# Inputs: rough typical values for a via and a high-acid copper sulfate bath
a, L = 2.5e-6, 50e-6
D = 5e-10
c0, acid = 250.0, 1800.0
i_mouth = 20.0
T = 298.15
molar_volume = 63.546e-3 / 8960.0
film, pitch = 50e-6, 20e-6
alpha = 0.5

k = i_mouth / (2 * F * c0)
Bi = k * a / D
lam = np.sqrt(a * D / (2 * k))
phi = L / lam
ratio = 1 / np.cosh(phi)
mean_rate = np.tanh(phi) / phi

# Profile and inflow against the two-dimensional solution, in two regimes
profile_errors = []
for depth, bi in [(L / a, Bi), (10.0, 0.02)]:
    z, mean, at_wall, uptake, _, _ = via_2d(depth, bi)
    length = 1 / np.sqrt(2 * bi)
    error = np.max(np.abs(mean - profile(z, depth, length)))
    profile_errors.append(error)
    # the neglected radial variation is of order bi
    assert error < bi / 2
    assert abs(uptake * length / np.tanh(depth / length) - 1) < bi / 2

# Concentration deficit at the wall, and slowest transient
z, mean, at_wall, uptake, matrix, volume = via_2d(L / a, Bi)
deficit = 1 - at_wall[200] / mean[200]
assert abs(deficit / (Bi / 4) - 1) < 0.03
slowest = eigsh(matrix, k=1, M=volume, sigma=0, return_eigenvectors=False)[0]
decay_rate = 2 * k / a + D * (np.pi / (2 * L))**2
assert abs(slowest * D / a**2 / decay_rate - 1) < 2e-3
tau = 1 / decay_rate

# Floor that deposits with the same rate constant as the wall
beta = k * lam / D
assert abs(beta - a / (2 * lam)) < 1e-12
z, mean_floor, _, _, _, _ = via_2d(L / a, Bi, Bi)
assert np.max(np.abs(mean_floor - profile(z, L / a, lam / a, beta))) < Bi / 2
ratio_floor = profile(L, L, lam, beta)

# Decay length of the lowest radial mode against lam*(1 + Bi/8)
mode_ratio = {}
for bi in (0.1, 1.0):
    root = brentq(lambda x: x * j1(x) - bi * j0(x), 1e-6, 2.4)
    mode_ratio[bi] = np.sqrt(2 * bi) / root
    assert abs(mode_ratio[bi] - (1 + bi / 8)) < 0.01 * bi**2

# Current density that keeps the floor rate at 90 % of the mouth rate
target = 0.9
lam_target = L / np.arccosh(1 / target)
i_target = F * c0 * a * D / lam_target**2
bi_target = i_target / (2 * F * c0) * a / D
assert abs(via_2d(L / a, bi_target)[1][-1] - target) < 1e-3


def with_migration(acid_ratio):
    """Nernst-Planck solution; only the cupric ion has a net flux.
    Bath ions per c0: H+ and HSO4- acid_ratio each, SO4(2-) one.
    Returns concentration, wall rate and potential (in RT/F) at the floor."""
    def copper(p):
        c = acid_ratio * np.sinh(p) + np.exp(2 * p)
        slope = acid_ratio * np.cosh(p) + 2 * np.exp(2 * p)
        return c, slope

    def equations(x, y):
        c, slope = copper(y[0])
        return np.vstack([-y[1] / (slope + 2 * c),
                          -phi**2 * c * np.exp(alpha * y[0])])

    x = np.linspace(0, 1, 41)
    guess = np.vstack([np.zeros_like(x), phi**2 * (1 - x)])
    sol = solve_bvp(equations, lambda u, v: np.array([u[0], v[1]]),
                    x, guess, tol=1e-7, max_nodes=20000)
    assert sol.success
    p = sol.y[0, -1]
    c = copper(p)[0]
    return c, c * np.exp(alpha * p), p


assert abs(with_migration(1000.0)[0] - ratio) < 2e-3   # excess-acid limit
c_mig, rate_mig, p_mig = with_migration(acid / c0)


def narrowing(closed=0.5, nz=200, steps=100):
    """Grow the deposit until the mouth radius has fallen by the given fraction.
    Returns first concentration at the floor and floor/mouth thickness ratio."""
    dz = L / a / nz

    def solve(radius, mouth_radius):
        face = (radius[1:] + radius[:-1]) / 2
        entry = 2 * mouth_radius**2 / dz
        m = chain(face**2 / dz, entry, 0.0).toarray()
        m += np.diag(2 * radius * Bi * dz)
        source = np.zeros(nz)
        source[0] = entry
        return np.linalg.solve(m, source)

    radius, h = np.ones(nz), closed / steps
    first = solve(radius, 1.0)[-1]
    for n in range(steps):
        half = radius - h / 2 * solve(radius, 1 - n * h)
        radius = radius - h * solve(half, 1 - (n + 0.5) * h)
    return first, (1 - radius[-1]) / closed


first_floor, thickness_ratio = narrowing()
assert abs(first_floor - ratio) < 1e-3
assert thickness_ratio < ratio

# Growth, and depletion outside the mouth
growth = k * c0 * molar_volume
closing_time = a / growth
assert tau < 0.01 * closing_time
via_current = 2 * F * np.pi * a**2 * D * c0 * np.tanh(phi) / lam
open_area = np.pi * a**2 / pitch**2
film_drop = film * ((1 - open_area) * k / D + open_area * np.tanh(phi) / lam)
spread_drop = a * np.tanh(phi) / (2 * lam)

print("INPUTS (rough typical values)")
print(f"via radius a = {a*1e6:.1f} um, depth L = {L*1e6:.0f} um")
print(f"diffusivity D = {D*1e4:.1e} cm2/s, temperature = {T:.2f} K")
print(f"Cu2+ at mouth c0 = {c0/1e3:.2f} mol/L, acid = {acid/1e3:.1f} mol/L")
print(f"wall current density at mouth = {i_mouth/10:.1f} mA/cm2")
print(f"molar volume of copper = {molar_volume*1e6:.2f} cm3/mol")
print("RESULTS")
print(f"rate constant k = {k:.3e} m/s")
print(f"Bi = k a/D = {Bi:.5f}")
print(f"decay length lam = {lam*1e6:.2f} um")
print(f"phi = L/lam = {phi:.3f}")
for depth_um in (10, 20, 30, 40, 50):
    value = profile(depth_um * 1e-6, L, lam)
    print(f"c/c0 at z = {depth_um} um: {value:.3f}")
print(f"mean wall rate / mouth rate = {mean_rate:.3f}")
print(f"current into one via = {via_current*1e9:.2f} nA")
print(f"growth rate at mouth = {growth*6e10:.1f} nm/min")
print(f"time to close the mouth = {closing_time/60:.1f} min")
print(f"gap radius at floor then, fixed profile = {a*(1-ratio)*1e6:.2f} um")
print(f"lam for 90 % floor/mouth ratio = {lam_target*1e6:.1f} um")
print(f"current density for 90 % ratio = {i_target/10:.3f} mA/cm2")
print("TESTS AGAINST THE 2D SOLUTION")
print(f"largest profile error, this via = {profile_errors[0]:.1e} c0")
print(f"largest profile error, Bi=0.02, L=10a: {profile_errors[1]:.1e} c0")
print(f"wall deficit: 2D {deficit:.3e}, Bi/4 {Bi/4:.3e}")
print(f"mode decay length / lam at Bi = 0.1: {mode_ratio[0.1]:.4f}")
print(f"mode decay length / lam at Bi = 1: {mode_ratio[1.0]:.4f}")
print("NEGLECTED EFFECTS")
print(f"floor c/c0, cosh law = {ratio:.4f}")
print(f"floor c/c0 with migration = {c_mig:.4f}")
print(f"floor/mouth wall rate with migration = {rate_mig:.4f}")
print(f"potential change down the via = {p_mig*R*T/F*1e3:.2f} mV")
print(f"beta = a/(2 lam) for a floor with the same k = {beta:.4f}")
print(f"floor c/c0 with floor deposition = {ratio_floor:.4f}")
print(f"slowest transient in the via, mouth concentration fixed = {tau:.2f} s")
print(f"floor/mouth thickness, mouth half closed = {thickness_ratio:.4f}")
print(f"assumed diffusion layer = {film*1e6:.0f} um, pitch = {pitch*1e6:.0f} um")
print(f"drop across diffusion layer / c0 = {film_drop:.3f}")
print(f"drop outside a hemisphere of radius a at one mouth / c0 = {spread_drop:.3f}")
print("OK")
```

It prints:

```
INPUTS (rough typical values)
via radius a = 2.5 um, depth L = 50 um
diffusivity D = 5.0e-06 cm2/s, temperature = 298.15 K
Cu2+ at mouth c0 = 0.25 mol/L, acid = 1.8 mol/L
wall current density at mouth = 2.0 mA/cm2
molar volume of copper = 7.09 cm3/mol
RESULTS
rate constant k = 4.146e-07 m/s
Bi = k a/D = 0.00207
decay length lam = 38.83 um
phi = L/lam = 1.288
c/c0 at z = 10 um: 0.810
c/c0 at z = 20 um: 0.674
c/c0 at z = 30 um: 0.582
c/c0 at z = 40 um: 0.530
c/c0 at z = 50 um: 0.513
mean wall rate / mouth rate = 0.667
current into one via = 10.47 nA
growth rate at mouth = 44.1 nm/min
time to close the mouth = 56.7 min
gap radius at floor then, fixed profile = 1.22 um
lam for 90 % floor/mouth ratio = 107.0 um
current density for 90 % ratio = 0.263 mA/cm2
TESTS AGAINST THE 2D SOLUTION
largest profile error, this via = 1.5e-04 c0
largest profile error, Bi=0.02, L=10a: 1.3e-03 c0
wall deficit: 2D 5.216e-04, Bi/4 5.182e-04
mode decay length / lam at Bi = 0.1: 1.0125
mode decay length / lam at Bi = 1: 1.1262
NEGLECTED EFFECTS
floor c/c0, cosh law = 0.5128
floor c/c0 with migration = 0.5617
floor/mouth wall rate with migration = 0.5484
potential change down the via = -1.24 mV
beta = a/(2 lam) for a floor with the same k = 0.0322
floor c/c0 with floor deposition = 0.4990
slowest transient in the via, mouth concentration fixed = 1.21 s
floor/mouth thickness, mouth half closed = 0.4394
assumed diffusion layer = 50 um, pitch = 20 um
drop across diffusion layer / c0 = 0.094
drop outside a hemisphere of radius a at one mouth / c0 = 0.028
OK
```
